# Questions on the absorption edge of a one-dimensional exciton

**Q.** My quantum wire has a joint density of states that diverges as $E^{-1/2}$ at the gap. In a bulk crystal the electron–hole attraction raises the continuum absorption above the free-pair value. What should I compute to see what it does in a wire?

**A.** Take two parabolic bands with reduced mass $\mu$, static screening $\varepsilon$, the Tamm–Dancoff form of the Bethe–Salpeter equation, no exchange term, and an interband dipole independent of wave vector. At zero total momentum the pair amplitude then depends on one wave vector, the screened kernel is a convolution in it, and a Fourier transform gives, in Hartree units,
$$-\frac{1}{2\mu}\psi''-\frac{1}{\varepsilon(|z|+z_0)}\psi=E\psi ,$$
with $z$ the electron–hole distance and $E$ the photon energy measured from the gap $E_g$. The cutoff $z_0$ stands for the wire's width, over which the Coulomb potential is averaged. A constant dipole sums the amplitude over all wave vectors, which gives $\psi(0)$, so the absorption is proportional to $\sum|\psi(0)|^2\delta(\omega-E_g-E)$, up to a prefactor that varies slowly near the gap.

Measure lengths in $a=\varepsilon/\mu$ and energies in $R=\mu/2\varepsilon^2$. Since $1/(2\mu a^2)=R$ and $1/(\varepsilon a)=2R$,
$$\psi''=-p^2\psi,\qquad p^2=k^2-U,\qquad U=-\frac{2}{|z|+z_0},\qquad E=k^2 .$$
Odd states vanish at the origin and are dark. An even state oscillates at large $|z|$ with some amplitude $A$. The far zone alone fixes the coefficient of the normalization delta function, and $\int\cos kz\cos k'z\,dz=\pi\delta(k-k')$ for $k,k'>0$, so the normalized state is $\psi/(A\sqrt\pi)$. The logarithmic phase of the Coulomb tail grows more slowly than $kz$ and leaves this coefficient unchanged. With the Sommerfeld factor $S=\psi(0)^2/A^2$ and $dE=2k\,dk$, the strength is $S\,dk/\pi$ and its density per energy is
$$D(E)=\frac{S}{2\pi k}.$$
The free pair has $S=1$ and $D=1/(2\pi\sqrt E)$.

**Q.** Is $S$ above or below one?

**A.** Below, for any even well whose $U$ rises monotonically to zero. Define $I=\psi^2+\psi'^2/p^2$ for $z\ge0$. Using $\psi''=-p^2\psi$ and $(p^2)'=-U'$,
$$I'=2\psi\psi'-2\psi'\psi-\frac{\psi'^2(p^2)'}{p^4}=\frac{\psi'^2U'}{p^4}\ge0 .$$
An even state has $\psi'(0)=0$, so $I(0)=\psi(0)^2$. At infinity $p\to k$ and $I\to A^2$. Hence $\psi(0)^2<A^2$, strictly, because $\psi'$ cannot vanish over a whole interval where $U'>0$. Next define $J=p^2\psi^2+\psi'^2$:
$$J'=(p^2)'\psi^2+2p^2\psi\psi'-2p^2\psi\psi'=-U'\psi^2\le0 .$$
For the even state $J(0)=p(0)^2\psi(0)^2$ and $J(\infty)=k^2A^2$, and therefore
$$\frac{k^2}{p(0)^2}<S<1 .$$

**Q.** Why does the same attraction enhance the bulk continuum?

**A.** The boundary condition differs. A three-dimensional s-wave is $u(r)/r$, where $u$ obeys the same one-dimensional equation with $u(0)=0$, and its value at contact is $u'(0)$. This is the odd problem, with $S_{\rm odd}=\psi'(0)^2/(kA)^2$. There $J(0)=\psi'(0)^2$, and the decrease of $J$ gives $S_{\rm odd}>1$.

Where $|p'|\ll p^2$, the WKB solution is $\psi=A\sqrt{k/p}\,\cos\theta$ with $\theta'=p$. The pair crosses the well faster and spends less time there, so the amplitude squared falls to $S\approx k/p(0)$. The slope carries an extra factor $p$, giving $S_{\rm odd}\approx p(0)/k$. The wire measures the amplitude. The bulk measures the slope, because the factor $1/r$ focuses the converging wave.

First-order theory shows the sign directly. From the equation of motion, $(\psi^2+\psi'^2/k^2)'=2\psi\psi'(1-p^2/k^2)=2U\psi\psi'/k^2$. The bracket on the left is 1 at the origin for $\psi(0)=1,\ \psi'(0)=0$ and for $\psi(0)=0,\ \psi'(0)=k$. Inserting $\cos kz$ or $\sin kz$ on the right gives $2\psi\psi'=\mp k\sin2kz$, so $A^2-1=\mp k^{-1}\int_0^\infty U\sin2kz\,dz$. Substituting $t=2kz$ and $S=1/A^2$,
$$S_{\rm even,\,odd}\approx1\mp\frac{2}{k}f(2kz_0),\qquad f(x)=\int_0^\infty\frac{\sin t}{t+x}\,dt .$$
For $kz_0\ll1$, $f\to\pi/2$ and $S\approx1\mp\pi/k$. This needs $k\gg\pi$, and for the even state also $\ln^2kz_0\ll k$, because the thin-wire form derived below adds a second-order term of size $4\ln^2(kz_0)/k^2$ to $1-S$. For $kz_0\gg1$, integration by parts gives $f\approx1/x$ and $1-S\approx1/(k^2z_0)$. At $ka=70$, $z_0/a=0.1$, direct integration gives $1-S=2.015\times10^{-3}$ and $S_{\rm odd}-1=2.019\times10^{-3}$, against the first-order $2.021\times10^{-3}$.

Attraction alone is not sufficient. A well narrow compared with $1/k$ and centred at $\pm b$ with $\sin2kb<0$ reverses the sign of the integral. Gaussian wells $-e^{-(|z|-2)^2/0.09}$ give $S=1.40$ at $ka=1.2$. A monotone soft core, $-2/\sqrt{z^2+z_0^2}$ with $z_0/a=0.1$, gives $S=0.196$ at $ka=1$.

**Q.** A factor below one could still leave the divergence standing. What happens at the edge?

**A.** That needs the exact form. With $x=z+z_0$, $\rho=kx$, $\eta=-1/k$, the equation is $u_{\rho\rho}+(1-2\eta/\rho)u=0$, solved by the Coulomb functions $F_0\to\sin\theta$ and $G_0\to\cos\theta$. As $d\theta/d\rho\to1$, their constant Wronskian is $F_0'G_0-F_0G_0'=1$. The combination $F_0(\rho)G_0'(\rho_0)-G_0(\rho)F_0'(\rho_0)$, with $\rho_0=kz_0$, has zero slope and value $-1$ at $\rho_0$, and squared amplitude $F_0'^2+G_0'^2$. The combination $F_0(\rho)G_0(\rho_0)-G_0(\rho)F_0(\rho_0)$ has zero value and slope $+1$. With $H=G_0+iF_0$ at $\rho_0$,
$$S=\frac1{|H'|^2},\qquad S_{\rm odd}=\frac1{|H|^2}.$$
The identity $|H|^2|H'|^2=(F_0F_0'+G_0G_0')^2+(F_0'G_0-F_0G_0')^2\ge1$ gives $S\,S_{\rm odd}\le1$.

For $k\to0$ and $x\ll1/k^2$ the equation is $xu''+2u=0$. Put $s=\sqrt{8x}$, so $d/dx=(4/s)\,d/ds$, and $u=\sqrt x\,Z_1(s)=sZ_1/\sqrt8$ with $Z$ any Bessel function. Then $(sZ_1)'=sZ_0$ gives $u_x=\sqrt2Z_0$, and $Z_0'=-Z_1$ gives $xu_{xx}=-sZ_1/\sqrt2=-2u$, as required. For $x\gg1$, WKB holds at every $k$, since $|p'|/p^2=x^{-2}p^{-3}\le x^{-2}(x/2)^{3/2}$. The outgoing wave $H$ thus stays outgoing with $|H|^2=k/p$. In the overlap $1\ll x\ll1/k^2$ this is $k\sqrt{x/2}$, while $|\sqrt x\,(J_1+iY_1)|^2\to2x/(\pi s)=2\sqrt x/(\pi\sqrt8)$. Their ratio is $\pi k$, so $|dH/dx|^2=2\pi k\,(J_0^2+Y_0^2)$, and division by $k^2$ converts to $d/d\rho$. To leading order in $k$,
$$S\to\frac{k}{2\pi[J_0^2+Y_0^2]},\qquad D(0^+)=\frac1{4\pi^2[J_0^2+Y_0^2]},$$
with argument $\sqrt{8z_0}$. The factor $k$ cancels the $1/k$ of the density of states and leaves a finite step. For large $z_0$, $J_0^2+Y_0^2\to2/(\pi\sqrt{8z_0})$ gives $S\to k\sqrt{z_0/2}$, the WKB value $k/p(0)$.

The linear law relies on the long range of the tail. If $U$ vanishes beyond $b$, then $A^2=\psi(b)^2+\psi'(b)^2/k^2$, so $S\propto k^2$ and $D\propto\sqrt E$, unless the zero-energy slope $\psi'(b)$ vanishes, that is, unless an even state is just about to bind. For $U=-2e^{-z^2}$, doubling $ka$ from 0.01 to 0.02 multiplies $S$ by 3.999.

**Q.** Can the thin-wire limit be written in closed form?

**A.** Set $E=-1/\nu^2$, $y=2x/\nu$ and $u=e^{-y/2}P(y)$. The equation becomes $u_{yy}+(-\tfrac14+\nu/y)u=0$, or $P''-P'+\nu P/y=0$. Try $P=y\Phi$, $\Phi=\int_0^\infty e^{-yt}q(t)\,dt$. Then $y(\Phi''-\Phi')+2\Phi'-(1-\nu)\Phi=0$. Here $\Phi''-\Phi'$ has integrand $(t^2+t)q$, and the factor $y$ becomes $d/dt$ on integrating by parts, with no boundary term for ${\rm Re}\,\nu<1$. This leaves $(t^2+t)q'+(2t+1)q-2tq-(1-\nu)q=0$, so $t(t+1)q'=-\nu q$ and $q=(1+1/t)^\nu$. At large $y$ small $t$ dominates and $u\to\Gamma(1-\nu)e^{-y/2}y^\nu$, the decaying Whittaker solution.

For small $y$ write $q=1+\nu/(1+t)+r$ with $r=O(t^{-2})$. The first term gives $P=1$, and the second gives $\nu y(-\ln y-\gamma)$ from the exponential integral. For the third, $\int r\,(1+t)^{-\epsilon}dt$ is analytic near $\epsilon=0$ and equals the continuation of $\Gamma(1-\nu)\Gamma(\epsilon-1)/\Gamma(\epsilon-\nu)-1/(\epsilon-1)-\nu/\epsilon$. With the digamma function $\psi_d$, $\Gamma(\epsilon-1)\approx-1/\epsilon+\gamma-1$ and $\Gamma(1-\nu)/\Gamma(\epsilon-\nu)\approx-\nu+\epsilon[1+\nu\psi_d(1-\nu)]$. The poles and the constants $\pm1$ cancel, leaving $\int r\,dt=-\nu[\psi_d(1-\nu)+\gamma-1]$. So $P\approx1-\nu y[\ln y+\psi_d(1-\nu)+2\gamma-1]$, and since $u_y=e^{-y/2}(P'-P/2)$,
$$u\approx1,\qquad u_y\approx-\tfrac12-\nu\,[\ln y+\psi_d(1-\nu)+2\gamma],$$
valid for $|y|\ll1$ and $|\nu y|=2z_0\ll1$, and extended to other $\nu$ by analytic continuation.

The continuum is $\nu=i/k$, $y=-2ikx$. Then $|y^\nu|^2=e^{\pi/k}$ and $|\Gamma(1-i/k)|^2=(\pi/k)/\sinh(\pi/k)$, whose product is
$$S_{3D}=\frac{2\pi/k}{1-e^{-2\pi/k}} .$$
Hence $|H|^2=|u|^2/S_{3D}$, and $S_{\rm odd}\to S_{3D}$ as $z_0\to0$. Since $d/d\rho=-2i\,d/dy$, $S=S_{3D}/4|u_y|^2$. The reflection and recurrence formulas give $\psi_d(1-w)-\psi_d(1+w)=\pi\cot\pi w-1/w$. At $w=i/k$ this yields ${\rm Im}\,\psi_d(1-i/k)=k/2-(\pi/2)\coth(\pi/k)$. With ${\rm Im}\ln y=-\pi/2$,
$${\rm Re}\,u_y=-\tfrac12+\tfrac1k\left[-\tfrac\pi2+\tfrac k2-\tfrac\pi2\coth\tfrac\pi k\right]=-\tfrac12S_{3D},$$
and ${\rm Im}\,u_y=-\Lambda/k$ with $\Lambda=\ln2kz_0+{\rm Re}\,\psi_d(1+i/k)+2\gamma$. Therefore
$$S=\frac{S_{3D}}{S_{3D}^2+4\Lambda^2/k^2}\le\frac1{S_{3D}} .$$
At $z_0/a=10^{-4}$ this gives 0.05494 at $ka=2$ and 0.4373 at $ka=10$, against 0.05497 and 0.4378 by direct integration. For $k\to0$, ${\rm Re}\,\psi_d\to\ln(1/k)$, $\Lambda\to\Lambda_0=\ln2z_0+2\gamma$ and $S_{3D}\to2\pi/k$, so $D(0^+)=1/[4(\pi^2+\Lambda_0^2)]$. The step shrinks as $1/\ln^2z_0$.

**Q.** Where does the missing absorption go?

**A.** Into the bound states. Completeness applied to $e^{-tH}$ at the origin gives $\sum_nf_ne^{-tE_n}+\pi^{-1}\int S\,e^{-tk^2}dk$, with $f_n=|\psi_n(0)|^2$. The free kernel gives the same with $S=1$ and no sum, and equals $(4\pi t)^{-1/2}$. Expand in $U$. The free kernel is positive and composes with itself, so order $m$ is bounded by $(2t/z_0)^m/m!$ times the free value. The difference is at most $(e^{2t/z_0}-1)/\sqrt{4\pi t}$, which vanishes as $\sqrt t$. Letting $t\to0$,
$$\sum_nf_n=\frac1\pi\int_0^\infty(1-S)\,dk ,$$
where the integral converges because $1-S\approx1/(k^2z_0)$.

Even levels satisfy $u'=0$ at $x=z_0$. For their strengths let $v=\partial_Eu$. From $u''=(U-E)u$ and $v''=(U-E)v-u$ follows $(uv'-u'v)'=-u^2$. Integrating from $z_0$ to infinity gives $u^2\,dL/dE=\int u^2dx$ with $L=u'/u$ at $z_0$. The state occupies both half-lines, so $f=1/(2\,dL/dE)$. For small $z_0$, with $\kappa=1/\nu$, $L=2\kappa u_y=-\kappa-2[\ln2\kappa z_0+\psi_d(1-\nu)+2\gamma]$. Then $dL/d\kappa=-[1+2\nu+2\nu^2\psi_d'(1-\nu)]$ and $dE/d\kappa=-2\kappa$, so
$$\frac1{2\nu}+\ln\frac{2z_0}\nu+\psi_d(1-\nu)+2\gamma=0,\qquad f=\frac{1/\nu}{1+2\nu+2\nu^2\psi_d'(1-\nu)} .$$
A large negative logarithm can be balanced in two ways. For the lowest state $\nu\to0$, $\psi_d(1)=-\gamma$, $\kappa/2=-\ln2\kappa z_0-\gamma$ and $f_0\to\kappa$, which grows logarithmically. At $z_0=0$ this level has no finite energy, which is why a cutoff is needed. For the others $\nu=n+\delta$ sits near a pole, $\psi_d\approx1/\delta$ and $\psi_d'\approx1/\delta^2$, so $\delta\approx1/\ln(1/z_0)$ and $f_n\approx\delta^2/2\nu^3$. These states approach the hydrogen levels $\nu=n$, whose one-dimensional functions $u$ ($r$ times the s-wave function) vanish at $x=0$. At $z_0/a=10^{-4}$ the two formulas give $\nu_0=0.08822$, $f_0a=9.40$, $f_1a=0.00538$, against the exact 0.08815, 9.43 and 0.00538.

For large $\nu$, $\psi_d(1-\nu)\approx\ln\nu+\pi\cot\pi\nu$. The root condition becomes $\pi\cot\pi\nu=-\Lambda_0$, and $\psi_d'(1-\nu)\approx\pi^2/\sin^2\pi\nu=\pi^2+\Lambda_0^2$. Dividing $f\approx1/[2\nu^3(\pi^2+\Lambda_0^2)]$ by the level spacing $2/\nu^3$ reproduces $D(0^+)$. A broadened spectrum therefore passes smoothly through the gap.

**Q.** Does the lowest exciton then carry nearly all the oscillator strength?

**A.** Not of the total, since $\int S\,dk$ diverges when $S\to1$, and real bands cut it off outside this model. The statement holds for two finite sums. The share of the bound strength tends to one as $z_0\to0$, because $f_0\to\kappa$ while the rest falls as $1/\ln^2z_0$. For the window up to $E_g+E_b$, that is $k<\kappa$, take $k\sim\kappa\gg1$. Then $S_{3D}\to1$ and $\Lambda\to\ln2kz_0+\gamma=-\kappa/2+\ln(k/\kappa)$, so $S\to k^2/(k^2+\kappa^2)$. The continuum holds $\pi^{-1}\int_0^\kappa S\,dk=\kappa(1/\pi-1/4)$, and the share tends to $1/(3/4+1/\pi)=0.936$.

At leading logarithmic order, the region $k\sim\kappa$ supplies $\pi^{-1}\int_0^\infty\kappa^2dk/(k^2+\kappa^2)=\kappa/2$ of the sum rule. For $\kappa\ll k\ll1/z_0$ the closed form gives $1-S\approx4\Lambda^2/k^2+\pi/k$. The first term is already counted at this order, and the second supplies $\ln(1/\kappa z_0)\approx\kappa/2$. Half of the line's strength is drawn from far above the edge.

**Q.** What are the numbers for a wire of plausible size?

**A.** Take round model parameters $\mu=0.05$, $\varepsilon=10$, $z_0=20$ bohr. Then $a=10/0.05=200$ bohr, $R=0.05/200=2.5\times10^{-4}$ Ha and $z_0/a=0.1$.

| $ka$ | $k^2/p(0)^2$ | $k/p(0)$ | $S$ | $S_{\rm odd}$ |
|---|---|---|---|---|
| 0.1 | 0.00050 | 0.0224 | 0.0243 | 34.05 |
| 1 | 0.0476 | 0.218 | 0.244 | 3.52 |
| 2 | 0.167 | 0.408 | 0.468 | 1.97 |
| 5 | 0.556 | 0.745 | 0.795 | 1.25 |
| 10 | 0.833 | 0.913 | 0.926 | 1.08 |

The second column is only a lower bound, far from $S$ at small $k$. At $ka=0.1$ the WKB value is 8% below $S$, and $S\,S_{\rm odd}=0.83$ where WKB gives 1. The last row lies $2.5\times10^{-2}$ Ha above the gap, where parabolic bands and a constant dipole are doubtful for a real wire.

At the edge $\sqrt{0.8}=0.8944$, $J_0=0.80978$ and $Y_0=0.00075$, the latter being near a zero by accident of the chosen $z_0$. Then $J_0^2+Y_0^2=0.6557$ and $S/ka=1/(2\pi\times0.6557)=0.2427$, which direct integration at $ka=0.05$ reproduces. The step is $0.2427/2\pi=0.03863$ in units of $1/aR$, or $0.03863/0.05=0.773$ bohr$^{-1}$Ha$^{-1}$. The free value at $ka=0.05$ is 3.183, about 82 times larger. The level $n=30$ has $fa\,\nu^3/2=0.03863$, so the smooth joining also holds at this $z_0$, outside the range of the small-$z_0$ derivation.

The lowest level has $\nu_0=0.42852$, so $E_b=R/\nu_0^2=5.446\times2.5\times10^{-4}=1.36\times10^{-3}$ Ha $=37.0$ meV, with $f_0a=1.2467$. The next bright level is bound by $1.12\times10^{-4}$ Ha $=3.05$ meV with $f_1a=0.0233$, a ratio $f_0/f_1=53.6$. Both sides of the sum rule equal $1.2792/a$. The bound share is $1.2467/1.2792=0.975$. The continuum in the window holds 0.2065 against the free 0.7428, in units of $1/a$, so the window share is $1.2467/(1.2792+0.2065)=0.839$. The deficit inside the window, $0.7428-0.2065=0.536$, is 42% of the bound strength.

| $z_0/a$ | $E_b/R$ | bound share | window share |
|---|---|---|---|
| 0.5 | 1.72 | 0.934 | 0.772 |
| 0.1 | 5.45 | 0.975 | 0.839 |
| 0.01 | 21.2 | 0.994 | 0.889 |
| 0.001 | 59.5 | 0.998 | 0.909 |

The approach to the limit is logarithmic. At the unphysical $z_0/a=10^{-30}$ the window share is 0.9346, still short of 0.9361. The program below tests the bounds, the Coulomb-function, first-order, threshold and small-$z_0$ continuum forms against direct integration, the small-$z_0$ level and strength formulas against the full Whittaker series, the lowest three even levels and strengths against finite-difference diagonalization, and the sum rule by quadrature.

## Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
mu = 0.05 m_e, eps = 10.0, z0 = 20.0 bohr
a = 200.0 bohr, R = 2.5000e-04 Ha = 6.8028 meV, z0/a = 0.100
continuum: ka, E[Ha], k^2/p0^2, WKB k/p0, S, S_odd, S*S_odd, S_3D
  0.1 2.500e-06 0.00050 0.02236 0.02427 34.0500 0.8265 62.8319
  0.5 6.250e-05 0.01235 0.11111 0.12168 6.8572 0.8344 12.5664
  1.0 2.500e-04 0.04762 0.21822 0.24432 3.5155 0.8589 6.2949
  2.0 1.000e-03 0.16667 0.40825 0.46782 1.9749 0.9239 3.2835
  5.0 6.250e-03 0.55556 0.74536 0.79536 1.2463 0.9913 1.7566
 10.0 2.500e-02 0.83333 0.91287 0.92643 1.0787 0.9994 1.3468
 30.0 2.250e-01 0.97826 0.98907 0.98953 1.0106 1.0000 1.1084
ka = 70.0: 1-S = 2.0151e-03, S_odd-1 = 2.0192e-03, first order = 2.0211e-03
sqrt(8 z0/a) = 0.89443, J0 = 0.80978, Y0 = 0.00075
threshold slope S/(ka) = 0.24271; ODE at ka=0.05: 0.24272
D(0+) a R = 0.03863; D(0+) = 0.7726 1/(bohr Ha)
free D a R at ka=0.05: 3.1831
z0/a=1e-4, ka=0.5: S closed form = 0.01232, ODE = 0.01232
z0/a=1e-4, ka=2.0: S closed form = 0.05494, ODE = 0.05497
z0/a=1e-4, ka=10.0: S closed form = 0.43731, ODE = 0.43783
z0/a=1e-4, n=0: nu approx 0.08822 exact 0.08815; f*a approx 9.40022 exact 9.43169
z0/a=1e-4, n=1: nu approx 1.12742 exact 1.12743; f*a approx 0.00538 exact 0.00538
soft core -2/sqrt(z^2+z0^2), z0/a=0.1, ka=1: S = 0.19615
Gaussian well -2exp(-z^2): S(ka=0.02)/S(ka=0.01) = 3.9991
off-centre wells (depth R, at 2a, width 0.3a), ka=1.2: S = 1.4045
even bound states: n, nu, Eb/R, Eb[Ha], f*a, f[1/bohr], f*a (finite diff.)
 0 0.42852 5.44584 1.3615e-03 1.24674 6.2337e-03 1.24674
 1 1.49352 0.44831 1.1208e-04 0.02327 1.1635e-04 0.02327
 2 2.49784 0.16028 4.0069e-05 0.00496 2.4789e-05 0.00496
Eb(0) = 37.047 meV, Eb(1) = 3.050 meV, f0/f1 = 53.6
n=30: nu = 30.5003, f a nu^3/2 = 0.03863
sum rule: a*sum f_n = 1.27915, (1/pi) int (1-S) d(ka) = 1.27915
continuum up to Eg+Eb: a*strength = 0.20649, free value = 0.74282
scan: z0/a, kappa*a, Eb/R, f0*a, D(0+)aR, bound share, window share
 5e-01 1.3114 1.7196 0.5758 0.08155 0.93366 0.7718
 1e-01 2.3336 5.4458 1.2467 0.03863 0.97466 0.8392
 1e-02 4.6073 21.2269 3.0616 0.01509 0.99383 0.8888
 1e-03 7.7130 59.4900 5.9029 0.00708 0.99815 0.9093
 1e-30 125.9686 15868.0841 123.9742 0.00006 1.00000 0.9346
limit of window share for z0 -> 0: 0.9361
all good
```
